# Oxygen pressure set by a water-to-hydrogen ratio at 1000 K

## Problem

A silicon wafer carries a gate stack: a thin SiO2 interlayer with a high-permittivity oxide above it. It is annealed at $T=1000$ K in hydrogen containing a little water vapour, with

$$r=\frac{p_{\mathrm{H_2O}}}{p_{\mathrm{H_2}}}=0.001 .$$

Using the free energy of formation of water, show that the equilibrium oxygen partial pressure is near $10^{-26}$ bar, where "near" means within a factor of two. Then decide whether this atmosphere can oxidize silicon.

Treat the gases as ideal, with standard pressure $p^\circ=1$ bar. The enthalpy of formation of water vapour at 298.15 K is $-242$ kJ/mol, a measured value rounded to 1 kJ/mol. Rounded molecular data are:

- H2: bond length 0.75 Å, vibration 4160 cm$^{-1}$.
- O2: bond length 1.21 Å, vibration 1560 cm$^{-1}$, spin degeneracy 3.
- H2O: bond length 0.96 Å, angle 104.5°, vibrations 1600, 3660 and 3760 cm$^{-1}$.

The atomic masses are 1.008 u for H and 15.999 u for O.

## A tempting solution

Suppose that the free energy of formation at 1000 K has been found to be $\Delta G^\circ=-192.8$ kJ per mole of water. This value is sound; it is derived below. Since oxygen comes as O2, one writes the reaction with whole numbers,

$$2\mathrm{H_2}+\mathrm{O_2}\rightarrow 2\mathrm{H_2O},$$

and sets

$$\frac{p_{\mathrm{H_2O}}^2}{p_{\mathrm{H_2}}^2\,(p_{\mathrm{O_2}}/p^\circ)}
=e^{-\Delta G^\circ/RT}=1.18\times10^{10}.$$

The left side is $r^2p^\circ/p_{\mathrm{O_2}}$, so

$$p_{\mathrm{O_2}}=\frac{10^{-6}}{1.18\times10^{10}}\ \text{bar}
\approx 8.5\times10^{-17}\ \text{bar}.$$

The equation is balanced and the arithmetic is right, yet the answer is too large by a factor of about $10^{10}$.

## Where it fails

The reaction as written makes two moles of water, while the exponent contains the free energy for one. The two sides describe different amounts of reaction. To see what must match, let the reaction

$$\mathrm{H_2}+\tfrac12\mathrm{O_2}\rightarrow\mathrm{H_2O}$$

advance by $d\xi$ moles at fixed temperature and total pressure. The amounts change by $-d\xi$, $-\tfrac12d\xi$ and $+d\xi$, so the Gibbs energy changes by

$$dG=\left(\mu_{\mathrm{H_2O}}-\mu_{\mathrm{H_2}}-\tfrac12\mu_{\mathrm{O_2}}\right)d\xi .$$

At equilibrium $G$ is a minimum, and the bracket vanishes. For an ideal gas $\mu_i=\mu_i^\circ+RT\ln(p_i/p^\circ)$. Inserting this gives

$$0=\Delta G^\circ+RT\left[\ln\frac{p_{\mathrm{H_2O}}}{p_{\mathrm{H_2}}}
-\tfrac12\ln\frac{p_{\mathrm{O_2}}}{p^\circ}\right],$$

where $\Delta G^\circ=\mu^\circ_{\mathrm{H_2O}}-\mu^\circ_{\mathrm{H_2}}-\tfrac12\mu^\circ_{\mathrm{O_2}}$ is the free energy per mole of water. Dividing by $RT$ and taking the exponential,

$$\frac{r}{(p_{\mathrm{O_2}}/p^\circ)^{1/2}}=K,\qquad K=e^{-\Delta G^\circ/RT}.$$

Solving for the square root and squaring,

$$\boxed{\;p_{\mathrm{O_2}}=p^\circ\left(\frac{r}{K}\right)^2\;}$$

The whole-number equation is equally usable if its free energy is doubled. Its constant is then $e^{-2\Delta G^\circ/RT}=K^2$, and $r^2p^\circ/p_{\mathrm{O_2}}=K^2$ gives the same result. The tempting solution had $K$ where $K^2$ belongs, so its error is a factor $K$.

## The free energy at 1000 K

The enthalpy is given at 298.15 K, and must be carried to 1000 K and combined with the reaction entropy. Both steps follow from the molecular partition functions.

For $N$ independent, identical molecules with single-molecule partition function $q$, the Helmholtz energy is $-k_BT\ln(q^N/N!)$. Its derivative with respect to $N$ at fixed volume, using Stirling's formula, is $-k_BT\ln(q/N)$ per molecule. Replacing $V/N$ by $k_BT/p^\circ$ and measuring thermal energies from the molecular ground state gives, per mole,

$$\mu^\circ=E_0-RT\ln z,$$

$$z=\left(\frac{2\pi mk_BT}{h^2}\right)^{3/2}\frac{k_BT}{p^\circ}\,q_{\rm rot}\,q_{\rm vib}\,g .$$

Here $E_0$ is the ground-state energy, $m$ the molecular mass and $g$ the electronic degeneracy: 3 for O2 and 1 for the others. Since $S^\circ=-d\mu^\circ/dT$ and $H^\circ=\mu^\circ+TS^\circ$,

$$S^\circ=R\left(\ln z+T\frac{d\ln z}{dT}\right),\qquad
H^\circ=E_0+RT^2\frac{d\ln z}{dT}.$$

**Rotation.** For a moment of inertia $I$, define $\Theta=\hbar^2/(2Ik_B)$. A linear molecule has levels $k_B\Theta J(J+1)$ with degeneracy $2J+1$. When $T\gg\Theta$, the sum becomes an integral over $u=J(J+1)$, with $du=(2J+1)dJ$:

$$q_{\rm rot}=\frac12\int_0^\infty e^{-\Theta u/T}\,du=\frac{T}{2\Theta}.$$

The factor $\tfrac12$ is the symmetry factor for two identical nuclei. For water, which has the same symmetry factor, the classical integral over three angles and three angular momenta gives

$$q_{\rm rot}=\frac{1}{2h^3}\,8\pi^2(2\pi k_BT)^{3/2}\sqrt{I_1I_2I_3}
=\frac{\sqrt\pi}{2}\sqrt{\frac{T^3}{\Theta_1\Theta_2\Theta_3}} .$$

The second form follows from $2\pi Ik_BT/h^2=T/(4\pi\Theta)$ for each axis.

The bond lengths give $\Theta=85.6$ K for H2 and 2.07 K for O2, using $I=m_{\rm atom}d^2/2$ for bond length $d$. For water with bond length $d$ and half-angle $\alpha$, the moments about the centre of mass are $2m_{\rm H}d^2\sin^2\alpha$, $(2m_{\rm H}m_{\rm O}/m)d^2\cos^2\alpha$ and their sum. They give 39.2, 20.9 and 13.6 K when arranged in decreasing $\Theta$.

**Vibration.** A harmonic mode of wavenumber $\tilde\nu$ has $\theta=hc\tilde\nu/k_B$. Summing the geometric series over its levels,

$$q_{\rm vib}=\prod_j\frac{1}{1-e^{-\theta_j/T}},\qquad
RT^2\frac{d\ln q_{\rm vib}}{dT}=\sum_j\frac{R\theta_j}{e^{\theta_j/T}-1}.$$

**Heat content.** Translation together with the factor $k_BT/p^\circ$ varies as $T^{5/2}$. Rotation adds a power 1 for a linear molecule and $\tfrac32$ for water. Therefore

$$H^\circ-E_0=aRT+\sum_j\frac{R\theta_j}{e^{\theta_j/T}-1},$$

with $a=\tfrac72$ for H2 and O2, and $a=4$ for water. Between 298.15 and 1000 K the increases are 20.550 kJ/mol for H2, 22.626 for O2 and 25.891 for H2O. The reaction enthalpy at 1000 K is

$$\Delta H^\circ=-242+25.891-20.550-\tfrac12(22.626)
=-247.97\ \text{kJ/mol}.$$

**Entropy.** The formula for $S^\circ$ gives, at 1000 K and 1 bar, 165.89 J/(mol K) for H2, 243.44 for O2 and 232.46 for H2O. Hence

$$\Delta S^\circ=232.46-165.89-\tfrac12(243.44)
\approx-55.16\ \text{J/(mol K)},$$

where the last digit comes from unrounded values. The entropy falls because one and a half moles of gas become one. At 1000 K, $T\Delta S^\circ=-55.16$ kJ/mol, and

$$\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ
=-247.97+55.16=-192.81\ \text{kJ/mol}.$$

Replacing the classical rotational integrals and closed vibrational formulas by explicit sums over quantum levels changes the final pressure by less than 1 percent. The digits shown belong to this rigid-rotor, harmonic model with rounded inputs, not to the real gases. Tabulated heat-content increases are larger by 0.08 to 0.13 kJ/mol and tabulated entropies by 0.14 to 0.33 J/(mol K). These shifts largely cancel in the reaction: the tabulated $\Delta G^\circ$ is about $-192.6$ kJ/mol, and most of the 0.2 kJ/mol difference comes from rounding the enthalpy to $-242$. A change of 0.005 Å in the H2 or H2O bond length moves the final pressure by about 3 percent.

## The oxygen pressure

With $R=8.314463$ J/(mol K),

$$-\frac{\Delta G^\circ}{RT}=\frac{192810}{8314.463}=23.190,
\qquad K=e^{23.190}=1.18\times10^{10}.$$

The boxed relation then gives

$$p_{\mathrm{O_2}}=\left(\frac{10^{-3}}{1.178\times10^{10}}\right)^2\text{bar}
\approx7.2\times10^{-27}\ \text{bar}
=5.4\times10^{-24}\ \text{Torr}.$$

This lies within a factor of two of $10^{-26}$ bar, as required. Even the first digit is not secure: rounding the enthalpy to 1 kJ/mol leaves an uncertainty of 0.5 kJ/mol either way, which shifts the pressure by about 12 percent. An enthalpy higher by a full 1 kJ/mol would multiply it by 1.27.

At fixed temperature, doubling $r$ multiplies $p_{\mathrm{O_2}}$ by four. Diluting the mixture with an inert gas at fixed $r$ leaves $p_{\mathrm{O_2}}$ unchanged, because the dilution cancels in the ratio.

The boxed relation holds for the ratio $r$ present at equilibrium. Using the supplied ratio in its place assumes that decomposition of water barely changes it, which holds here. In pure steam no ratio is supplied, because the hydrogen comes from decomposition itself. In a model with these three species alone, $p_{\mathrm{H_2}}=2p_{\mathrm{O_2}}$. If little water decomposes, its pressure stays nearly fixed and the equilibrium condition becomes

$$\frac{p_{\mathrm{H_2O}}/p^\circ}{2(p_{\mathrm{O_2}}/p^\circ)^{3/2}}=K,
\qquad
\frac{p_{\mathrm{O_2}}}{p^\circ}=\left(\frac{p_{\mathrm{H_2O}}}{2Kp^\circ}\right)^{2/3}.$$

Dilution now does change the oxygen pressure, since no supplied hydrogen fixes the ratio.

## What so small a pressure means

The ideal-gas law gives an O2 number density $p_{\mathrm{O_2}}/(k_BT)=0.052$ m$^{-3}$: on average, one molecule in about 20 cubic metres. The rate at which molecules strike an area $A$ is $pA/\sqrt{2\pi mk_BT}$. For one face of a 300 mm wafer, with the gas also at 1000 K, this is 0.75 O2 molecules per second. At 1 bar total pressure, the corresponding rate for water is $1.4\times10^{23}$ per second. Atomic O and OH, left out of the three-species model, also outnumber O2, at roughly $10^{-23}$ and $5\times10^{-15}$ bar, but they remain far below water. Water is thus the abundant oxygen carrier, and $p_{\mathrm{O_2}}$ serves as a measure of chemical potential. Per oxygen atom, relative to half an O2 molecule at 1 bar and the same temperature,

$$\Delta\mu_{\rm O}=\frac{k_BT}{2}\ln\frac{p_{\mathrm{O_2}}}{p^\circ}
=-2.59\ \text{eV}.$$

The mixture also buffers this potential. Let 1 ppm of O2, relative to H2, leak in and react fully. Each O2 makes two H2O, so the water-to-hydrogen ratio rises from 0.001 to about 0.001002, or by 0.2 percent. Squaring gives a 0.4 percent rise in $p_{\mathrm{O_2}}$.

## Can the atmosphere oxidize silicon?

For $\mathrm{Si}+\mathrm{O_2}\rightarrow\mathrm{SiO_2}$, take rough values $\Delta H^\circ=-910$ kJ/mol and $\Delta S^\circ=-180$ J/(mol K). At 1000 K they give $\Delta G^\circ_{\rm ox}=-910+180=-730$ kJ per mole of O2. The pure solids have unit activity, so equilibrium between Si and SiO2 requires

$$\frac{p_{\mathrm{O_2}}}{p^\circ}=e^{\Delta G^\circ_{\rm ox}/RT}\approx7\times10^{-39}.$$

The corresponding gas ratio is $r=K\sqrt{p_{\mathrm{O_2}}/p^\circ}\approx10^{-9}$. The anneal lies far above both thresholds. It can oxidize silicon, and it does not reduce bulk SiO2 to silicon, despite its tiny oxygen pressure. This comparison of bulk phases omits SiO vapour, interface energies and oxygen uptake by a metal gate. It does not predict interlayer thickness, which also depends on transport and reaction rates.

## The model beside a real anneal

A temperature of 1000 K is within the broad range used for annealing gate stacks, while 0.1 percent water is wet compared with purified hydrogen. One assumption that can fail in a furnace, with a large effect, is chemical equilibrium. If the 1 ppm leak did not react, the actual O2 pressure in nearly pure hydrogen at 1 bar would be about $10^{-6}$ bar, some twenty powers of ten above the equilibrium value.

Temperature matters even when equilibrium is reached. From $\ln(p_{\mathrm{O_2}}/p^\circ)=2\ln r+2\Delta G^\circ/(RT)$ and $d\Delta G^\circ/dT=-\Delta S^\circ$,

$$\frac{d\ln p_{\mathrm{O_2}}}{dT}
=\frac{2}{R}\left(-\frac{\Delta S^\circ}{T}-\frac{\Delta G^\circ}{T^2}\right)
=-\frac{2\Delta H^\circ}{RT^2}=0.060\ \text{K}^{-1}.$$

The sign is positive because water formation releases heat, so heating favours decomposition. At fixed $r$, a wafer 10 K hotter has an equilibrium oxygen pressure 1.81 times as large. Raising all vibrational wavenumbers by 3 percent changes the pressure by about 0.9 percent. Gas non-ideality at 1 bar is also small: suppose that all second virial coefficients $B_{ij}$, including those between unlike molecules, have magnitudes no greater than a rough $B=20$ cm$^3$/mol. At total pressure $p$ and mole fractions $y_j$, the chemical potential of gas $i$ shifts by $p\,(2\sum_j y_jB_{ij}-\sum_{jk}y_jy_kB_{jk})$, which is at most $3Bp$ in magnitude. The shifts of H2O, H2 and O2 enter $RT\ln p_{\mathrm{O_2}}$ with weights of magnitude 2, 2 and 1, so $\ln p_{\mathrm{O_2}}$ changes by at most $15Bp/(RT)=0.0036$, which is below 0.4 percent. The supposed size is only rough: at 1000 K water is near $-22$ cm$^3$/mol, O2 near $+22$ and a nitrogen diluent near $+30$. The bound is proportional to the size, so allowing 30 cm$^3$/mol for every pair would raise it to about 0.54 percent.


